**Ballistic mobility of a short channel and its combination with scattering**

The program tests the nondegenerate ballistic mobility $\mu_B=ev_TL/(2k_BT)$, where $L$ is the channel length, $T$ the temperature, $m$ the transport mass and $v_T=\sqrt{2k_BT/(\pi m)}$ the unidirectional thermal velocity. Direct integration over two-dimensional k space is asserted to agree with $v_T$, $\mu_B$, the finite-bias tanh law, the fictitious scattering rate $\pi v_T/L$ and the degeneracy factor. An angle-resolved Boltzmann solver is asserted to conserve flux, to give a nearly flat population in an almost collisionless channel, and to give a backscattering length of $\pi/2$ mean free paths. The program also asserts that the two-flux transmission formula stays within 6% of that solver; the largest difference found is 2.2%. For a 20 nm silicon channel at 300 K the output gives $\mu_B=477$ cm²/Vs. Combined with a long-channel mobility of 300 cm²/Vs, this yields an apparent mobility of 184 cm²/Vs from the formula and 181 cm²/Vs from the Boltzmann solver. The output also sizes degeneracy, series resistance, other valleys, tunnelling, finite bias and a higher operating temperature.

## Check in Python

```python
"""
Result under test: a collisionless channel between ideal contacts has the
nondegenerate low-bias apparent mobility
    mu_B = e v_T L / (2 kB T),    v_T = sqrt(2 kB T / (pi m)),
where apparent mobility = (current per width) * L / (e * n * V).
With backscattering length lam, 1/mu_app = 1/mu_0 + 1/mu_B approximately,
where mu_0 = e v_T lam / (2 kB T).
Symbols: L channel length, n sheet density, V drain bias, m transport mass,
T temperature, v_T mean forward velocity of forward-moving carriers.
All internal quantities are in SI units.
"""
import numpy as np
import mpmath as mp
from scipy.constants import e, k as kB, hbar, m_e, pi
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

# Inputs of the example (rough typical values for a thin silicon channel)
T = 300.0
m_light, m_heavy = 0.19 * m_e, 0.916 * m_e
m = m_light
valleys = 2
L = 20e-9
film = 4e-9
n = 1e16
V_drain = 0.010
mu_long = 300e-4
series_RW = 200e-6
barrier = 0.10 * e
kT = kB * T
CM2 = 1e4          # m^2/(V s) to cm^2/(V s)


def thermal_velocity(mass, temperature=T):
    return np.sqrt(2 * kB * temperature / (pi * mass))


def mobility_ballistic(length, temperature=T):
    return (e * thermal_velocity(m, temperature) * length
            / (2 * kB * temperature))


v_T = thermal_velocity(m)
mu_B = mobility_ballistic(L)

# ---- Direct k-space integration for a two-dimensional electron gas ----
nodes, weights = np.polynomial.legendre.leggauss(100)
kappa = 3.5 * (nodes + 1)
w_kappa = 3.5 * weights
KX, KY = np.meshgrid(kappa, kappa, indexing="ij")
W2 = 2 * np.outer(w_kappa, w_kappa)      # factor 2: both signs of ky
k_thermal = np.sqrt(2 * m * kT) / hbar
state_density = 2 * valleys * k_thermal**2 / (4 * pi**2)


def half_plane(eta):
    """Density and particle flux of the states moving one way."""
    occupied = W2 * expit(eta - KX**2 - KY**2)
    density = state_density * occupied.sum()
    flux = state_density * (occupied * KX).sum() * hbar * k_thermal / m
    return density, flux


def ballistic_current(density, bias):
    """Current per width at fixed total density, from two reservoirs."""
    u = e * bias / kT

    def log_mismatch(eta):
        total = half_plane(eta)[0] + half_plane(eta - u)[0]
        return np.log(total / density)

    eta_source = brentq(log_mismatch, -40, 12, xtol=1e-13)
    return e * (half_plane(eta_source)[1] - half_plane(eta_source - u)[1])


def mobility_from_current(density, bias, length):
    return ballistic_current(density, bias) * length / (e * density * bias)


dilute = 1e10
dens_half, flux_half = half_plane(-20.0)
assert abs(flux_half / dens_half / v_T - 1) < 1e-6
for length in (5e-9, 20e-9, 100e-9):
    direct = mobility_from_current(dilute, 1e-6, length)
    assert abs(direct / mobility_ballistic(length) - 1) < 1e-5
for bias in (0.01, 0.05, 0.2):
    law = e * dilute * v_T * np.tanh(e * bias / (2 * kT))
    assert abs(ballistic_current(dilute, bias) / law - 1) < 1e-5

# Scattering rate wrongly inferred from a collisionless channel
false_rate = e / (m * mobility_from_current(dilute, 1e-6, L))
assert abs(false_rate / (pi * v_T / L) - 1) < 1e-5

# ---- Degeneracy: k-space result against Fermi-Dirac integrals ----
N_2D = valleys * m * kT / (pi * hbar**2)


def degeneracy_factor(density):
    eta = np.log(np.expm1(density / N_2D))
    f_minus_half = -mp.re(mp.polylog(mp.mpf("0.5"), -mp.exp(eta)))
    return float(f_minus_half) / (density / N_2D), eta


for density in (1e16, 1e17):
    direct = mobility_from_current(density, 1e-6, L) / mu_B
    assert abs(direct / degeneracy_factor(density)[0] - 1) < 1e-4

# ---- Angle-resolved Boltzmann equation with isotropic scattering ----
ang_nodes, ang_weights = np.polynomial.legendre.leggauss(32)
cosine = np.cos(pi / 4 * (ang_nodes + 1))
w_ang = ang_weights / 2                  # average over the half circle


def kinetic_slab(thickness, cells=200):
    """Slab thickness in mean free paths; left contact injects 1, right 0.
    Returns transmission, reflection and the angle-averaged population."""
    a = thickness / cells / cosine
    decay = np.exp(-a)[:, None]
    escape = -np.expm1(-a)[:, None]
    mean_factor = escape / a[:, None]
    # Columns: unit source in each cell, then unit injection at the left
    psi = np.zeros((len(cosine), cells + 1))
    psi[:, -1] = 1.0
    response = np.zeros((cells, cells + 1))
    for i in range(cells):
        source = np.zeros((1, cells + 1))
        source[0, i] = 1.0
        response[i] = w_ang @ (source + (psi - source) * mean_factor)
        psi = psi * decay + source * escape
    forward = response[:, :cells]
    backward = forward[::-1, ::-1]
    population = np.linalg.solve(np.eye(cells) - (forward + backward) / 2,
                                 response[:, -1] / 2)
    out = (w_ang * cosine) @ psi / (w_ang @ cosine)
    transmission = out[:cells] @ population + out[-1]
    reflection = out[:cells] @ population[::-1]
    return transmission, reflection, population


tr_a, re_a, _ = kinetic_slab(6.0)
tr_b, re_b, _ = kinetic_slab(12.0)
assert abs(tr_a + re_a - 1) < 1e-9 and abs(tr_b + re_b - 1) < 1e-9
lam_over_mfp = 6.0 / (1 / tr_b - 1 / tr_a)
assert abs(lam_over_mfp / (pi / 2) - 1) < 5e-3

thin_tr, _, thin_pop = kinetic_slab(1e-3)
assert thin_tr > 0.998
assert np.max(np.abs(thin_pop - 0.5)) < 0.01

worst = 0.0
for thickness in (0.1, 0.3, 0.6, 1.0, 2.0, 4.0, 8.0):
    formula = (pi / 2) / (pi / 2 + thickness)
    worst = max(worst, abs(formula / kinetic_slab(thickness)[0] - 1))
assert worst < 0.06      # the two-flux formula is only an interpolation

# ---- Long-channel mobility and the combined result ----
lam = 2 * kT * mu_long / (e * v_T)
mfp = 2 * lam / pi


def energy_times_tau(x):                 # x = energy / kT, tau = mfp / speed
    return x * np.exp(-x) * mfp / np.sqrt(2 * x * kT / m)


# The mean of x is 1. The integral is a time of order 1e-14 s, so only a
# relative error target is meaningful.
mean_tau = quad(energy_times_tau, 0, 50, epsabs=0, epsrel=1e-8,
                limit=200)[0]
assert abs(e * mean_tau / m / mu_long - 1) < 1e-5


def mobility_apparent(length):
    return 1 / (1 / mu_long + 1 / mobility_ballistic(length))


mu_app = mobility_apparent(L)
tr_example = kinetic_slab(L / mfp)[0]
mu_kinetic = tr_example * mu_B
assert abs(mu_app / mu_kinetic - 1) < 0.06

# Straight-line plot of kinetic 1/mobility against 1/length
lengths = np.array([20, 30, 45, 70, 100]) * 1e-9
inverse_mu = [1 / (kinetic_slab(x / mfp)[0] * mobility_ballistic(x))
              for x in lengths]
slope, intercept = np.polyfit(1 / lengths, inverse_mu, 1)
ideal_slope = 2 * kT / (e * v_T)
assert abs(slope / ideal_slope - 1) < 0.07
assert abs(intercept * mu_long - 1) < 0.03

# ---- Sizes of neglected effects ----
R_ballistic = 2 * kT / (e**2 * n * v_T)
R_channel = L / (e * n * mu_app)
mu_with_series = L / (e * n * (R_channel + series_RW))
direct_R = 1e-6 / ballistic_current(dilute, 1e-6) * dilute / n
assert abs(direct_R / R_ballistic - 1) < 1e-5

bias_factor = ballistic_current(dilute, V_drain) / (
    e * dilute * mu_B * V_drain / L)

levels = np.arange(1, 7)


def film_occupation(number, dos_mass, confinement_mass):
    energy = (hbar * pi * levels / film)**2 / (2 * confinement_mass)
    return number * dos_mass * np.exp(-energy / kT).sum()


occ_main = film_occupation(2, m_light, m_heavy)
occ_other = film_occupation(4, np.sqrt(m_light * m_heavy), m_light)
other_share = occ_other / (occ_main + occ_other)
v_other = (v_T + thermal_velocity(m_heavy)) / 2
valley_factor = 1 - other_share + other_share * v_other / v_T

omega = np.sqrt(8 * barrier / m) / L
ratio = hbar * omega / kT
tunnel_factor = quad(lambda x: np.exp(-x) * expit(2 * pi * x / ratio),
                     -barrier / kT, 40, points=[0.0], limit=200)[0]
assert abs(tunnel_factor / ((ratio / 2) / np.sin(ratio / 2)) - 1) < 1e-3

# ---- Output ----
print(f"temperature: {T:.0f} K")
print(f"thermal voltage kB T/e: {kT / e * 1e3:.2f} mV")
print(f"transport mass: {m / m_e:.2f} electron masses")
print(f"valleys: {valleys}")
print(f"channel length: {L * 1e9:.0f} nm")
print(f"film thickness: {film * 1e9:.0f} nm")
print(f"sheet density: {n * 1e-4:.1e} cm^-2")
print(f"drain bias: {V_drain * 1e3:.0f} mV")
print(f"mean drain field: {V_drain / L * 1e-5:.1f} kV/cm")
print(f"long-channel mobility (rough): {mu_long * CM2:.0f} cm2/Vs")
print(f"v_T: {v_T * 100:.3e} cm/s")
print(f"ballistic mobility, formula: {mu_B * CM2:.1f} cm2/Vs")
mu_direct = mobility_from_current(dilute, 1e-6, L)
print(f"ballistic mobility, k-space: {mu_direct * CM2:.1f} cm2/Vs")
print(f"false scattering rate pi v_T/L: {false_rate:.3e} 1/s")
print(f"false scattering time: {1e15 / false_rate:.1f} fs")
print(f"transit time L/v_T: {L / v_T * 1e15:.1f} fs")
print(f"backscattering length: {lam * 1e9:.2f} nm")
print(f"mean free path: {mfp * 1e9:.2f} nm")
print(f"transmission, formula: {lam / (lam + L):.3f}")
print(f"transmission, Boltzmann: {tr_example:.3f}")
print(f"apparent mobility, formula: {mu_app * CM2:.1f} cm2/Vs")
print(f"apparent mobility, Boltzmann: {mu_kinetic * CM2:.1f} cm2/Vs")
print(f"largest formula error in transmission: {worst * 100:.1f} %")
print(f"lambda/mean free path, Boltzmann: {lam_over_mfp:.4f}")
print(f"pi/2: {pi / 2:.4f}")
print("L (nm), ballistic and apparent mobility (cm2/Vs):")
for length in (10e-9, 20e-9, 50e-9, 100e-9, 1000e-9):
    print(f"  {length * 1e9:.0f}, {mobility_ballistic(length) * CM2:.0f}, "
          f"{mobility_apparent(length) * CM2:.0f}")
print(f"1/L plot: slope/ballistic slope: {slope / ideal_slope:.3f}")
print(f"1/L plot: mobility from intercept: {CM2 / intercept:.1f} cm2/Vs")
print(f"ballistic resistance x width: {R_ballistic * 1e6:.0f} ohm um")
print(f"channel resistance x width: {R_channel * 1e6:.0f} ohm um")
print(f"series resistance x width (rough): {series_RW * 1e6:.0f} ohm um")
print(f"mobility if series R is ignored: {mu_with_series * CM2:.1f} cm2/Vs")
for density in (1e16, 1e17):
    factor, eta = degeneracy_factor(density)
    print(f"n = {density * 1e-4:.0e} cm^-2: eta {eta:.2f}, "
          f"mu_B factor {factor:.3f}")
print(f"finite-bias factor on mu_B: {bias_factor:.4f}")
print(f"share of carriers in other valleys: {other_share * 100:.1f} %")
print(f"other-valley factor on v_T: {valley_factor:.3f}")
print(f"tunnelling barrier height: {barrier / e:.2f} eV")
print(f"tunnelling factor on injected flux: {tunnel_factor:.3f}")
mu_hot = mobility_ballistic(L, 358.0)
print(f"ballistic mobility at 358 K: {mu_hot * CM2:.1f} cm2/Vs")
print("checks complete")
```

Printed output:

```
temperature: 300 K
thermal voltage kB T/e: 25.85 mV
transport mass: 0.19 electron masses
valleys: 2
channel length: 20 nm
film thickness: 4 nm
sheet density: 1.0e+12 cm^-2
drain bias: 10 mV
mean drain field: 5.0 kV/cm
long-channel mobility (rough): 300 cm2/Vs
v_T: 1.234e+07 cm/s
ballistic mobility, formula: 477.4 cm2/Vs
ballistic mobility, k-space: 477.4 cm2/Vs
false scattering rate pi v_T/L: 1.939e+13 1/s
false scattering time: 51.6 fs
transit time L/v_T: 162.0 fs
backscattering length: 12.57 nm
mean free path: 8.00 nm
transmission, formula: 0.386
transmission, Boltzmann: 0.380
apparent mobility, formula: 184.2 cm2/Vs
apparent mobility, Boltzmann: 181.4 cm2/Vs
largest formula error in transmission: 2.2 %
lambda/mean free path, Boltzmann: 1.5725
pi/2: 1.5708
L (nm), ballistic and apparent mobility (cm2/Vs):
  10, 239, 133
  20, 477, 184
  50, 1194, 240
  100, 2387, 267
  1000, 23872, 296
1/L plot: slope/ballistic slope: 1.042
1/L plot: mobility from intercept: 300.1 cm2/Vs
ballistic resistance x width: 261 ohm um
channel resistance x width: 678 ohm um
series resistance x width (rough): 200 ohm um
mobility if series R is ignored: 142.2 cm2/Vs
n = 1e+12 cm^-2: eta -1.29, mu_B factor 0.952
n = 1e+13 cm^-2: eta 2.35, mu_B factor 0.659
finite-bias factor on mu_B: 0.9877
share of carriers in other valleys: 8.6 %
other-valley factor on v_T: 0.977
tunnelling barrier height: 0.10 eV
tunnelling factor on injected flux: 1.052
ballistic mobility at 358 K: 437.1 cm2/Vs
checks complete
```
